# Debye length in an n-type semiconductor and its simulation mesh

**Question**

I am setting up a one-dimensional simulation of an n-type GaN layer at 300 K. The electron density is $10^{17}\ \mathrm{cm^{-3}}$ and I take the relative permittivity to be 9. To choose a mesh I need the Debye length, so I used

$$
L=\sqrt{\frac{\varepsilon_r\varepsilon_0k_BT}{q^2n}}
$$

with SI constants and $n=10^{17}$. The result was about 11 micrometres, which is thicker than my whole layer. I have also seen a version with $2n$ in the denominator. Where is my mistake, which version applies here, and what does the length tell me about the mesh spacing?

**Answer**

Your formula is the right one for this layer, but the density went in with the wrong unit. SI constants need electrons per cubic metre:

$$
n=10^{17}\ \mathrm{cm^{-3}}=10^{17}\times10^{6}\ \mathrm{m^{-3}}=10^{23}\ \mathrm{m^{-3}} .
$$

Your density was too small by $10^6$. Since $L\propto n^{-1/2}$, your length was too large by $10^3$. The derivation below settles the factor of two and shows what the length means.

**Where the formula comes from**

Let $\phi(x)$ be the electrostatic potential measured from the undisturbed bulk, and let $q>0$ be the elementary charge. The bulk has electron density $n$ and is neutral, so the fixed ionized donors contribute charge density $+qn$. I assume that all donors are ionized, holes are negligible, and the electrons are nondegenerate, meaning that Maxwell–Boltzmann statistics apply.

In equilibrium the electron current vanishes. With field $E=-\phi'$, mobility $\mu$, diffusion coefficient $D$ and local electron density $n_e(x)$,

$$
0=-q\mu n_e\phi'+qDn_e' .
$$

For nondegenerate electrons $D=\mu V_T$, where $V_T=k_BT/q$. Dividing by $q\mu V_Tn_e$ gives $n_e'/n_e=\phi'/V_T$. Integrating from the bulk, where $\phi=0$ and $n_e=n$, gives

$$
n_e=n\,e^{\phi/V_T}.
$$

A positive potential attracts electrons, as it should. The net charge density is $\rho=q(n-n_e)$. With $\varepsilon=\varepsilon_r\varepsilon_0$, Poisson's equation $\varepsilon\phi''=-\rho$ becomes

$$
\varepsilon\phi''=qn\left(e^{\phi/V_T}-1\right).
$$

For $|\phi|\ll V_T$, the exponential is $1+\phi/V_T$ to first order. The constant terms cancel because the bulk is neutral, leaving

$$
\phi''=\frac{qn}{\varepsilon V_T}\phi=\frac{\phi}{L^2},
\qquad
L^2=\frac{\varepsilon V_T}{qn}=\frac{\varepsilon k_BT}{q^2n}.
$$

The general solution is $Ae^{-x/L}+Be^{x/L}$. In a thick layer extending towards positive $x$, the potential must stay bounded, so $B=0$. Thus $L$ is the distance over which a small, static, planar disturbance falls by a factor $e$.

The version with $2n$ describes two equally dense mobile carriers of opposite charge. Then

$$
\rho=qn\left(e^{-\phi/V_T}-e^{\phi/V_T}\right)\approx-2qn\frac{\phi}{V_T},
$$

so the length is $L/\sqrt2$. In your layer the positive charges are fixed, fully ionized donors. Their density does not respond to the potential, so only the electrons contribute to the linear response: $\rho\approx-qn\phi/V_T$, which gives $L$.

**The numbers**

The thermal voltage is

$$
V_T=\frac{(1.38065\times10^{-23}\ \mathrm{J/K})(300\ \mathrm K)}
{1.60218\times10^{-19}\ \mathrm C}=0.025852\ \mathrm V .
$$

The permittivity and the magnitude of the mobile charge density are

$$
\varepsilon=9(8.85419\times10^{-12})\ \mathrm{F/m}
=7.9688\times10^{-11}\ \mathrm{F/m},
$$

$$
qn=(1.60218\times10^{-19})(10^{23})\ \mathrm{C/m^3}
=1.6022\times10^4\ \mathrm{C/m^3}.
$$

Therefore

$$
L^2=\frac{(7.9688\times10^{-11})(0.025852)}{1.6022\times10^4}\ \mathrm{m^2}
=1.2858\times10^{-16}\ \mathrm{m^2}.
$$

The unit follows from $\mathrm{F\,V}=\mathrm C$: the numerator is in C/m and the denominator in C/m³. Taking the square root,

$$
L=1.134\times10^{-8}\ \mathrm m\approx11\ \mathrm{nm}.
$$

As a test, I solved the nonlinear Poisson equation numerically with a surface potential of $0.01V_T$ and measured the decay of its tail. This gave 11.339 nm, the same as the formula to the digits shown. With two equal mobile carriers the numerical decay length was 8.02 nm, in agreement with $L/\sqrt2$.

The formula also gives $L\propto\sqrt{\varepsilon_rT/n}$. Four times the density halves the length to 5.67 nm, with temperature and permittivity held fixed. For the same applied field, a denser electron gas supplies the same screening charge in a thinner region.

**When the disturbance is not small**

Write $u=\phi/V_T$. The full equation is $L^2u''=e^u-1$. Multiply by $u'$:

$$
L^2u''u'=(e^u-1)u'.
$$

Both sides are total derivatives, so integration gives $L^2(u')^2/2=e^u-u+C$. In the bulk $u=u'=0$, which fixes $C=-1$. Hence

$$
(Lu')^2=2(e^u-1-u)
=u^2\left(1+\frac u3+\cdots\right).
$$

The leading term recovers exponential decay. The next term makes a positive potential fall faster, because accumulated electrons screen it more strongly. A negative potential falls more slowly, because it removes electrons.

For a surface value $u_0=s a_0$, with $s=\pm1$ and $a_0>0$, separation of variables gives the distance to $u_0/e$:

$$
x_{1/e}=L\int_{a_0/e}^{a_0}
\frac{da}{\sqrt{2(e^{sa}-1-sa)}} .
$$

For $u_0=+1$ this distance is 10.15 nm; for $u_0=-1$ it is 12.53 nm. Even at $|\phi|=V_T\approx26$ mV, then, $L$ remains a useful scale, although it is no longer the exact 1/e distance.

**What this means for the mesh**

On a uniform mesh of spacing $h$, the usual three-point form of the linearized equation is

$$
\frac{\phi_{i+1}-2\phi_i+\phi_{i-1}}{h^2}=\frac{\phi_i}{L^2}.
$$

Try $\phi_i=\phi_0e^{-ih/L_h}$, where $L_h$ is the decay length seen by the mesh. Dividing by $\phi_i$ and multiplying by $h^2$ gives

$$
2\cosh(h/L_h)-2=\frac{h^2}{L^2}.
$$

Since $\cosh y-1=2\sinh^2(y/2)$, this is $4\sinh^2[h/(2L_h)]=h^2/L^2$. The positive root gives

$$
L_h=\frac{h}{2\,\operatorname{arsinh}[h/(2L)]}.
$$

For small $z=h/(2L)$, $\operatorname{arsinh}z\approx z-z^3/6$, so $L_h\approx L[1+h^2/(24L^2)]$. The mesh makes screening too long-ranged, with an error that is second order in $h$. Numerical solutions on coarse meshes, listed here, agree with the full formula to within 0.01 nm:

| $h/L$ | $h$ (nm) | $L_h$ (nm) | error relative to $L$ |
|---:|---:|---:|---:|
| 0.5 | 5.67 | 11.45 | 1.0% |
| 1 | 11.34 | 11.78 | 3.9% |
| 2 | 22.68 | 12.87 | 13.5% |
| 5 | 56.70 | 17.21 | 51.8% |

For small disturbances in equilibrium, a spacing of $L/2\approx5.7$ nm keeps the error in the decay length near 1%. Where electrons accumulate strongly, the mesh must be finer. Linearizing about a local potential $\phi$ instead of the bulk replaces $n$ by $ne^{\phi/V_T}$, so the local screening length is $Le^{-\phi/(2V_T)}$. At $\phi=3V_T$ this formula gives 2.5 nm. The Boltzmann formula would then put the local density at about $2\times10^{18}\ \mathrm{cm^{-3}}$, close to the effective density of states of the conduction band, so the electrons are no longer nondegenerate and the actual length is somewhat longer. With Fermi–Dirac statistics at the same potential the density is $1.6\times10^{18}\ \mathrm{cm^{-3}}$ and the length 3.2 nm. Other quantities, such as the surface field, need their own mesh-refinement check: at $h=L/2$ a one-sided difference underestimates the surface field of a small disturbance by 22%. The fine spacing belongs where the charge changes, for example at the edge of a depletion region. Deep inside a uniformly doped depletion region $e^u\ll1$, so $\phi''\approx-qn/\varepsilon$ is constant. The potential is then quadratic, and the three-point second difference is exact for a quadratic, so a coarser mesh can serve there.

This is an accuracy condition. The decaying discrete solution has $0<e^{-h/L_h}<1$ for every positive $h$, so a coarse mesh does not make it oscillate or grow. That statement concerns this three-point form of the static equation. It does not cover a time-stepping scheme or every other discretization: linear finite elements with a consistent mass matrix give a solution that alternates in sign once $h>\sqrt6\,L$.

**How well this describes real GaN**

The chosen permittivity and density are reasonable for moderately doped GaN. The following estimates use rough values: electron mass $0.2m_e$, donor depth 20 meV and band gap 3.4 eV. Each change is made separately, with the free-electron density held at $10^{17}\ \mathrm{cm^{-3}}$. Permittivity depends on crystal direction; using 10 instead of 9 raises $L$ to 11.95 nm. Operation at 450 K raises it to 13.89 nm. Degeneracy raises it by 0.8%, and the hole density is negligible. Of the three assumptions made in the derivation (full ionization, negligible holes and nondegenerate electrons), full ionization matters most here, as follows.

Let $f$ be the ionized fraction of the donors, $N_D$ their total density, and $\eta$ the Fermi level measured from the conduction-band edge in units of $k_BT$. A donor level at depth $E_d$ with spin factor 2 has

$$
f=\frac{1}{1+2e^{\eta+E_d/k_BT}},\qquad
\frac{d(N_Df)}{d\eta}=-N_Df(1-f).
$$

A small potential changes $\eta$ by $u$. Bulk neutrality gives $N_Df=n$, so the electrons and donors together produce

$$
\rho\approx-qn[1+(1-f)]u=-qn(2-f)u .
$$

The length is therefore $L/\sqrt{2-f}$. Here $f=0.838$, which lowers $L$ by 7.2%, to about 10.5 nm. This applies when donor occupation can follow the disturbance; a fast signal may not allow it. It also means that your $n$ is not the donor density: these values require $N_D=1.19\times10^{17}\ \mathrm{cm^{-3}}$. Deep inside a depletion region nearly all donors are ionized, so the fixed charge density there is $qN_D$, about 19% more than $qn$. Heating a layer with fixed $N_D$ also ionizes more donors and raises $n$, so $L$ increases somewhat less than in the 450 K estimate above. These donor figures depend on the assumed depth and on the absence of compensating acceptors. The hydrogenic depth for this mass and permittivity is about 34 meV, which gives $f\approx0.75$ and a length near 10.2 nm. With acceptor density $N_A$, neutrality reads $N_Df=n+N_A$ and the donor response grows; at 20 meV depth the length is about 10.2 nm for $N_A/N_D=0.3$ and 9.6 nm for $N_A/N_D=0.5$.

Two further limits concern the continuum picture. At a hard barrier, electron waves vanish at the wall. Averaging the standing-wave density $2\sin^2kx=1-\cos2kx$ over a Maxwell distribution, whose $k$ has variance $mk_BT/\hbar^2$, gives

$$
\frac{n_e(x)}n=1-e^{-x^2/\ell^2},\qquad
\ell=\frac{\hbar}{\sqrt{2mk_BT}}=2.71\ \mathrm{nm},
$$

when the electrostatic potential is flat. This is about a quarter of $L$, so a classical density profile is unreliable within a few nanometres of such a barrier.

Second, the mean number of electrons in a sphere of radius $L$ is

$$
N=\frac{4\pi}{3}nL^3=0.61 .
$$

Using $q^2/(\varepsilon k_BT)=1/(nL^2)$, the Coulomb energy of two electrons a distance $L$ apart, divided by $k_BT$, is

$$
\frac{q^2}{4\pi\varepsilon Lk_BT}=\frac1{4\pi nL^3}=\frac1{3N}=0.55 .
$$

This is not small, so the smooth mean-field potential is not a precise description of screening around one donor. Lateral averaging reduces the fluctuations in a planar device, but correlations between electrons may still shift the decay length. A rough estimate from the compressibility of a classical electron gas in a uniform positive background shortens it by 5 to 7%, comparable to the donor correction. For your mesh, use 11 nm as the mean-field screening scale, not as a material constant known to several digits. The remaining values are in the numerical output below.

## Computed results

```
Electron density: 1.0e+17 cm^-3 = 1.0e+23 m^-3
Relative permittivity: 9.0; temperature: 300 K
Elementary charge: 1.60218e-19 C
Boltzmann constant: 1.38065e-23 J/K
Vacuum permittivity: 8.85419e-12 F/m
Thermal voltage: 25.852 mV
Permittivity: 7.9688e-11 F/m
Mobile charge density magnitude: 1.6022e+04 C/m^3
Debye length squared: 1.2858e-16 m^2
Debye length, formula: 11.339 nm
Debye length, Poisson solver: 11.339 nm
Length if cm^-3 is mistaken for m^-3: 11.34 um
Length with two equal mobile carriers: 8.02 nm
Length at four times the density: 5.67 nm
Length at 450 K: 13.89 nm
Length at relative permittivity 10: 11.95 nm
1/e distance for surface potential -1 V_T: 12.53 nm
1/e distance for surface potential +1 V_T: 10.15 nm
Mesh h/L = 0.5, h = 5.67 nm: decay length 11.45 nm, error 1.0 %
Mesh h/L = 1.0, h = 11.34 nm: decay length 11.78 nm, error 3.9 %
Mesh h/L = 2.0, h = 22.68 nm: decay length 12.87 nm, error 13.5 %
Mesh h/L = 5.0, h = 56.70 nm: decay length 17.21 nm, error 51.8 %
Rough electron mass: 0.2 m_e; hole mass: 1.0 m_e
Rough gap: 3.4 eV; donor depth: 20 meV
Conduction-band effective density: 2.244e+18 cm^-3
Density ratio n/Nc: 0.0446
Degeneracy change in L: +0.78 %
Ionized donor fraction: 0.838
Donor density for this n: 1.193e+17 cm^-3
Static donor-response change in L: -7.2 %
Quantum bulk-response change in L: -0.48 %
Hard-barrier depletion length: 2.71 nm
Hard-barrier length divided by L: 0.239
Hole-to-electron density ratio: 4.3e-54
Thermal field V_T/L: 0.0228 MV/cm
Rough breakdown field: 3.0 MV/cm
Mean electrons in a Debye sphere: 0.611
Coulomb energy at distance L / thermal energy: 0.546
```
